# Valence-Band Separations and Polarized Optical Strengths of GaN in the Quasicubic Model

## Problem

The top of the valence band of wurtzite GaN is built from three p-like orbitals \(X, Y, Z\), each with two spin states. Let \(z\) lie along the hexagonal axis and set \(\hbar=1\). At the zone centre, the quasicubic model keeps a uniaxial crystal field and an isotropic spin-orbit coupling:

\[
H = c\,L_z^2+\lambda\,\mathbf L\cdot\mathbf S .
\]

Here \(\mathbf L\) is the angular momentum of the p orbitals (\(L=1\)) and \(\mathbf S\) is the spin. The crystal-field splitting \(c\) is the splitting without spin-orbit coupling, and the spin-orbit splitting \(s\) is the splitting at \(c=0\). Energies are electron energies. Call the pair with \(|J_z|=3/2\) band A, and the upper and lower pairs with \(|J_z|=1/2\) bands B and C.

1. Express \(\lambda\) through \(s\), and reduce \(H\) to blocks of size one and two.
2. Find \(E_A-E_B\) and \(E_A-E_C\) in closed form. When is A the top band?
3. Evaluate both separations for \(c=10\) meV and \(s=17\) meV.
4. Can \(c\) and \(s\) be recovered from the two separations alone? Find how the absorption strength is shared among the bands for light polarized along and across the axis, and say what this adds.
5. Find how the A-B separation responds to small changes of \(c\) and \(s\). Then estimate what strain, spin-orbit anisotropy, exciton binding, a device field and temperature do to the picture.

## Solution

### 1. The blocks

From \(\mathbf J=\mathbf L+\mathbf S\) follows \(\mathbf J^2=\mathbf L^2+\mathbf S^2+2\,\mathbf L\cdot\mathbf S\). With \(\mathbf L^2=2\) and \(\mathbf S^2=3/4\),

\[
\mathbf L\cdot\mathbf S=\tfrac12\left[j(j+1)-\tfrac{11}{4}\right]
=\begin{cases}+\tfrac12, & j=\tfrac32\\[2pt] -1, & j=\tfrac12 .\end{cases}
\]

At \(c=0\) the splitting is therefore \(3\lambda/2\). Setting it equal to \(s\) gives \(\lambda=2s/3\).

Next write

\[
\mathbf L\cdot\mathbf S=L_zS_z+\tfrac12\left(L_+S_-+L_-S_+\right).
\]

Each term conserves \(J_z=L_z+S_z\), and so does \(L_z^2\). States of different \(J_z\) do not mix. Label the states \(|m,\sigma\rangle\) by \(L_z=m\) and the spin direction.

The state \(|1,\uparrow\rangle\) is the only one with \(J_z=3/2\). It has \(L_z^2=1\) and \(L_zS_z=1/2\), so

\[
E_A=c+\frac{s}{3}.
\]

Two states have \(J_z=1/2\). For \(|1,\downarrow\rangle\), \(L_zS_z=-1/2\) and the diagonal element is \(c-s/3\). For \(|0,\uparrow\rangle\) both terms vanish. The coupling follows from \(L_-S_+|1,\downarrow\rangle=\sqrt2\,|0,\uparrow\rangle\), multiplied by \(\tfrac12\cdot\tfrac{2s}{3}\):

\[
H_{1/2}=\begin{pmatrix} d & g\\ g & 0\end{pmatrix},\qquad
d=c-\frac{s}{3},\qquad g=\frac{\sqrt2\,s}{3}.
\]

Time reversal flips \(J_z\) and leaves \(H\) unchanged, so the states with negative \(J_z\) repeat the same energies. Every level is a pair.

### 2. The separations

The determinant condition for the block is

\[
E^2-dE-g^2=0,\qquad E_\pm=\frac{d\pm R}{2},\qquad R=\sqrt{d^2+4g^2}=\sqrt{\left(c-\frac s3\right)^2+\frac{8s^2}{9}} .
\]

Band B is \(E_+\) and band C is \(E_-\). To obtain the separations directly, put \(E=E_A-x=c+s/3-x\):

\[
\left(c+\tfrac s3-x\right)^2-\left(c-\tfrac s3\right)\left(c+\tfrac s3-x\right)-\tfrac{2s^2}{9}=0 .
\]

The coefficient of \(x\) is \(-2(c+s/3)+(c-s/3)=-(c+s)\). The constant term is

\[
\left(c+\tfrac s3\right)\left[\left(c+\tfrac s3\right)-\left(c-\tfrac s3\right)\right]-\tfrac{2s^2}{9}
=\tfrac{2s}{3}\left(c+\tfrac s3\right)-\tfrac{2s^2}{9}=\tfrac{2cs}{3}.
\]

Hence \(x^2-(c+s)x+\tfrac23cs=0\), and

\[
E_A-E_{B,C}=\frac{c+s}{2}\mp\sqrt{\left(\frac{c+s}{2}\right)^2-\frac{2cs}{3}} ,
\]

with the upper sign for B.

The two separations have the sum \(c+s\) and the product \(2cs/3\). A is the top band when both are positive, which requires \(cs>0\) and \(c+s>0\), that is, \(c>0\) and \(s>0\). If \(c\) and \(s\) have opposite signs, the product is negative and A lies between B and C. For \(c=-10\) meV and \(s=17\) meV, for instance, \(E_A-E_B=-7.71\) meV.

Two limits show how the bands form. When one separation is much smaller than the other, it is close to the product divided by the sum, and the larger one is the sum minus this value. To first order in the smaller parameter:

- For \(s\ll c\), \(E_A-E_B\approx 2s/3\) and \(E_A-E_C\approx c+s/3\). The crystal field first splits off \(Z\), and spin-orbit coupling then splits the \(X,Y\) states.
- For \(c\ll s\), \(E_A-E_B\approx 2c/3\) and \(E_A-E_C\approx s+c/3\). Spin-orbit coupling first splits off the \(j=1/2\) pair, and the crystal field then splits the \(j=3/2\) states.

### 3. The numbers for GaN

The mean of the separations is \((10+17)/2=13.5\) meV and their product is \(2\cdot10\cdot17/3=113.33\ \mathrm{meV^2}\). The root is

\[
\sqrt{13.5^2-113.33}=\sqrt{68.92}=8.302\ \text{meV},
\]

so that

\[
E_A-E_B=13.5-8.302\approx5.2\ \text{meV},\qquad
E_A-E_C=13.5+8.302\approx21.8\ \text{meV}.
\]

The levels themselves are \(E_A=15.667\), \(E_B=10.468\) and \(E_C=-6.135\) meV, measured from the \(Z\) orbital without spin-orbit coupling.

Here \(c\) and \(s\) are comparable, and neither limit is good. The block has diagonal elements 4.333 and 0 meV, but a coupling of 8.014 meV. Without the coupling the separations would be 11.33 and 15.67 meV, which are the first-order values for \(s\ll c\). The coupling pushes B up and C down by 6.1 meV each.

For a rough gap of 3.5 eV, the A edge lies near 350 nm. The B and C edges need more photon energy and lie at wavelengths shorter by about 0.5 and 2.2 nm.

### 4. What the separations leave open

The sum and the product do not change when \(c\) and \(s\) are exchanged. The pair \(c=17\), \(s=10\) meV gives the same 5.198 and 21.802 meV. Within this model, the separations fix the two values but not which is which. This assumes it is known which level is A. If it is not, the same three levels also arise with A in the middle, for \(c=-7.02\), \(s=18.43\) meV or the exchanged pair.

The eigenvectors do distinguish them. Let B be \(a|1,\downarrow\rangle+b|0,\uparrow\rangle\). The second row of the block gives \(ga=E_+b\), so for \(s\neq0\) the weight of the \(Z\) orbital is

\[
w=b^2=\frac{g^2}{E_+^2+g^2}.
\]

The product of the roots is \(E_+E_-=-g^2\). Inserting this and cancelling \(E_+\),

\[
w=\frac{-E_+E_-}{E_+^2-E_+E_-}=\frac{-E_-}{E_+-E_-}=\frac12\left(1-\frac dR\right).
\]

With the levels above, \(w=6.135/(10.468+6.135)=0.370\). Orthogonality gives band C the \(Z\) weight \(1-w=0.630\).

Take the conduction state to be s-like. Reflection of the coordinate \(x_j\) reverses the orbital \(p_j\) and leaves the s orbital unchanged. The matrix element of the momentum component \(i\) between them therefore vanishes unless \(i=j\). The strength for a given polarization is then proportional to the weight of the matching orbital, summed over the two states of each pair.

For light polarized along the axis, the pairs A, B, C contribute \(0,\,2w,\,2(1-w)\). For polarization across the axis, say along \(x\), each state \(|\pm1\rangle\) is half \(X\), and the contributions are \(1,\,1-w,\,w\). Both sets add up to 2. The shares of the total are:

- along the axis: \(0,\ w,\ 1-w\), or 0, 0.370, 0.630;
- across the axis: \(\tfrac12,\ \tfrac{1-w}{2},\ \tfrac w2\), or 0.500, 0.315, 0.185.

Each set is normalized within its own polarization, so the momentum matrix elements along and across the axis need not be equal.

With \(c\) and \(s\) exchanged, \(w\) falls to 0.088. Band B would then be weak for polarization along the axis, where the original assignment gives it more than a third of the strength. A polarized measurement thus settles the assignment. Light travelling along the axis has no field component along it, but within the model it can decide too: with \(c\) and \(s\) exchanged, the shares across the axis would be 0.500, 0.456 and 0.044 instead of 0.500, 0.315 and 0.185.

### 5. Sensitivity and real films

The derivative of an eigenvalue with respect to a parameter is the expectation value of the derivative of \(H\), so \(\partial E/\partial c=\langle L_z^2\rangle\). This is 1 for A and \(1-w\) for B, hence

\[
\frac{\partial(E_A-E_B)}{\partial c}=w(c,s)=0.370,\qquad
\frac{\partial(E_A-E_B)}{\partial s}=w(s,c)=0.088 .
\]

The second result follows from the exchange symmetry. The A-B separation is governed mainly by the crystal field, and an uncertainty of 1 meV in \(c\) moves it by about 0.4 meV.

**Strain.** Biaxial strain adds \(D_3\varepsilon_{zz}+2D_4\varepsilon_{xx}\) to \(c\), apart from shifts common to all three bands. The free surface of a film grown along the hexagonal axis has no normal stress, so \(2C_{13}\varepsilon_{xx}+C_{33}\varepsilon_{zz}=0\). Take the rough values \(C_{13}=100\) GPa, \(C_{33}=400\) GPa, \(D_3=8\) eV and \(D_4=-4\) eV. An in-plane compression of 0.10 % then gives \(\varepsilon_{zz}=+0.05\) %, and

\[
\delta c=8(0.0005)+2(-4)(-0.001)=0.012\ \text{eV}=12\ \text{meV}.
\]

The separations become about 8 and 31 meV. Tension of the same size would bring \(c\) to \(-2\) meV and, by the sign rule of part 2, put B above A.

**Spin-orbit anisotropy.** If the transverse part of the coupling is 10 % weaker and the rest is held fixed, \(g\) shrinks and B and C repel less. The separations become about 6.0 and 21.0 meV. Their sum stays at 27 meV, because the diagonal elements are unchanged.

**Excitons.** Optical lines lie below the band edges by the exciton binding energy, in the hydrogenic model \(\mu/(2\epsilon^2)\) in atomic units, with \(\mu\) the reduced mass and \(\epsilon\) the relative permittivity. Take roughly \(\epsilon=9.5\), an electron mass of 0.2 and hole masses of 1.0 (A) and 0.7 (B), in electron masses. The binding energies are then 25.1 and 23.5 meV. With these masses, the weaker binding of B raises its line, and the line separation is 6.9 meV instead of 5.2 meV. This only illustrates how unequal binding energies act on the lines. Real hole masses in GaN depend strongly on direction. Averaged over direction at the band edge they are near 0.4 for both A and B, which in the same formula gives nearly equal binding energies of about 20 meV and a radius of 3.6 to 3.9 nm. In addition, a binding energy larger than the A-B separation mixes the bands. The estimate therefore fixes neither the size nor the sign of the change.

**Device field.** The A exciton has a radius \(\epsilon/\mu\) of about 3.0 nm. A field that drops the binding energy over this length is \(25\ \text{mV}/3.0\ \text{nm}\approx0.08\) MV/cm. A power device may reach about 3 MV/cm, where the picture of bound-exciton lines no longer applies. With a rough piezoelectric coefficient of 2 pm/V and the film clamped in its plane, a field of this size along the hexagonal axis also strains the crystal by 0.06 % along that axis. A field in the plane of the film produces a shear instead, which moves the levels only in second order. At 3 MV/cm this is not negligible: with a rough shear coefficient of 3 pm/V and a shear deformation potential of magnitude 4 to 5.5 eV, it widens A-B by about 0.4 to 0.7 meV. The axial strain changes \(c\) by \(\pm4.8\) meV, depending on the sign of the field, and the A-B separation becomes about 6.7 or 3.1 meV. The direct action of the field on the orbitals is not included.

**Temperature.** The thermal energy is 0.86 meV at 10 K and 25.85 meV at 300 K. With Boltzmann statistics and equal densities of states, the hole shares in A, B and C at 300 K are 0.44, 0.36 and 0.19. Equal densities of states are a crude assumption: in GaN the lowest of the three bands holds a far smaller share than this, while the second still holds roughly a third. A room-temperature hole current therefore cannot be assigned to band A alone.

The chosen \(c\) and \(s\) are rough values for GaN, and the results 5.2 and 21.8 meV belong to an unstrained crystal at zero field and zero wave vector. Of the effects estimated here, the assumed strain of 0.10 % moves the separations most, by about \(+3\) meV for A-B and \(+9\) meV for A-C under compression, and by about \(-7\) and \(-5\) meV under tension. The estimates are rough and are not corrections to be added together. The values used are collected in the numerical output below.

## Numbers as computed

```
crystal-field splitting c: 10.0 meV
spin-orbit splitting s: 17.0 meV
block, upper diagonal: 4.333 meV
block, off-diagonal size: 8.014 meV
level A: 15.667 meV
level B: 10.468 meV
level C: -6.135 meV
A-B separation: 5.198 meV
A-C separation: 21.802 meV
sum of separations: 27.000 meV
product of separations: 113.33 meV^2
without mixing: 11.33, 15.67 meV
A-B for c = -10 meV: -7.71 meV
shares E par c, A B C: 0.000 0.370 0.630
shares E perp c, A B C: 0.500 0.315 0.185
c, s exchanged: 5.198, 21.802 meV
c, s exchanged, axial weight of B: 0.088
d(A-B)/dc: 0.370 meV per meV
d(A-B)/ds: 0.088 meV per meV
rough gap: 3.50 eV
A edge wavelength: 354.24 nm
B edge shorter by: 0.53 nm
C edge shorter by: 2.19 nm
rough C13, C33: 100, 400 GPa
rough D3, D4: 8.0, -4.0 eV
in-plane strain: -0.10 %
out-of-plane strain: 0.050 %
strain change of c: 12.0 meV
strained A-B, A-C: 8.06, 30.94 meV
transverse s-o down 10 %, A-B: 5.97 meV
transverse s-o down 10 %, A-C: 21.03 meV
rough permittivity: 9.5 (relative)
rough electron mass: 0.20 m_e
rough hole masses A, B: 1.0, 0.7 m_e
exciton binding A, B: 25.1, 23.5 meV
A-B exciton line separation: 6.9 meV
A exciton radius: 3.02 nm
exciton ionizing field: 0.083 MV/cm
device field: 3.0 MV/cm
rough piezoelectric coefficient: 2.0 pm/V
piezoelectric strain: 0.060 %
field change of c: +/- 4.8 meV
A-B in field, +/-: 6.68, 3.08 meV
kT at 10 K, 300 K: 0.86, 25.85 meV
hole shares 300 K, A B C: 0.44 0.36 0.19
```
